\section*{First integral with incomplete and field-induced ionisation}

\subsection*{Setting and conventions}

A uniform p-type semiconductor fills $x>0$ beneath the insulator of an ideal MOS capacitor. Its surface is at $x=0$, and far from the surface it is neutral. The system is in equilibrium, so the Fermi level $E_F$ is the same at every depth of the semiconductor.

The potential $\psi(x)$ is measured from the neutral bulk, and its surface value is $\psi_s$. A positive $\psi$ lowers every electron energy by $q\psi$, with $q>0$ the elementary charge. With $k$ the Boltzmann constant and $T$ the temperature, write
\begin{equation}
\phi_t=\frac{kT}{q},\qquad y=\frac{\psi}{\phi_t},\qquad y_s=\frac{\psi_s}{\phi_t}.
\end{equation}
Primes on $\psi$ denote derivatives with respect to $x$. The permittivity is $\varepsilon$. The charge $Q_s$ is the space charge of the semiconductor per unit area: holes, electrons and ionised acceptors. Fixed sheet charges at the interface are not counted in it.

The bulk densities of holes and electrons are $p_0$ and $n_0$, with $p_0n_0=n_i^2$. Both carrier types obey Boltzmann statistics:
\begin{equation}
p=p_0e^{-y},\qquad n=n_0e^{y}.
\label{carriers}
\end{equation}

Acceptors have density $N_A$ and a bulk level $E_A$. An ionised acceptor has one configuration and a neutral one has $g_A$. Define, with bulk energies,
\begin{equation}
\beta=g_A\exp\!\left(\frac{E_A-E_F}{kT}\right).
\label{beta}
\end{equation}

The aim is to prove
\begin{equation}
Q_s^2=2\varepsilon kT\left\{p_0(e^{-y_s}-1)+n_0(e^{y_s}-1)+N_A\left[y_s+\ln\frac{1+\beta e^{-y_s}}{1+\beta}\right]\right\},
\label{main}
\end{equation}
and to extract from it the depletion charge and the surface potential at which the electron density equals $N_A$.

\subsection*{Route 1: integrate Poisson's equation}

\textbf{Predict.} The bands bend down towards the surface. Does the ionised fraction of the acceptors rise or fall there?

The acceptor level moves with the bands and lies at $E_A-q\psi$. The ratio of neutral to ionised acceptors is therefore
\begin{equation}
g_A\exp\!\left(\frac{E_A-q\psi-E_F}{kT}\right)=\beta e^{-y}.
\end{equation}
The two kinds add up to $N_A$, so
\begin{equation}
N_A^-(y)=\frac{N_A}{1+\beta e^{-y}}.
\label{ionised}
\end{equation}
The fraction rises from $1/(1+\beta)$ in the bulk towards 1 as $y$ grows. This is the field-induced ionisation meant here: band bending lowers the level relative to $E_F$. Half of the acceptors are ionised where $y=\ln\beta$.

The charge density is
\begin{equation}
\rho=q\left[p_0e^{-y}-n_0e^{y}-\frac{N_A}{1+\beta e^{-y}}\right].
\label{rho}
\end{equation}
Neutrality of the bulk, $\rho=0$ at $y=0$, requires
\begin{equation}
p_0=n_0+\frac{N_A}{1+\beta}.
\label{neutral}
\end{equation}

\textbf{Predict.} Poisson's equation is $\varepsilon\psi''=-\rho(\psi)$. By what factor should both sides be multiplied so that each becomes a total derivative in $x$?

The factor is $\psi'$. On the left, $\psi'\psi''$ is the derivative of $\psi'^2/2$. On the right, $\rho(\psi)\psi'\,dx=\rho(\psi)\,d\psi$. Integrate from the bulk, where $\psi=0$ and $\psi'=0$, to the surface:
\begin{equation}
\frac{\varepsilon}{2}\,\psi'(0)^2=-\int_0^{\psi_s}\rho\,d\psi .
\label{first}
\end{equation}
Because $d\psi=\phi_t\,dy$ and $q\phi_t=kT$, this becomes
\begin{equation}
\frac{\varepsilon}{2}\,\psi'(0)^2=kT\int_0^{y_s}\left[-p_0e^{-y}+n_0e^{y}+\frac{N_A}{1+\beta e^{-y}}\right]dy .
\label{integral}
\end{equation}

The first two terms integrate to $p_0(e^{-y_s}-1)$ and $n_0(e^{y_s}-1)$.

\textbf{Predict.} If all acceptors were ionised, the third term would give $N_Ay_s$. Will the variable ionisation make it larger or smaller for $y_s>0$?

It makes it smaller, since the integrand is below $N_A$. To find the value, multiply numerator and denominator by $e^{y}$. The numerator is then the derivative of the denominator:
\begin{equation}
\int_0^{y_s}\frac{e^{y}\,dy}{e^{y}+\beta}=\ln\frac{e^{y_s}+\beta}{1+\beta}
=y_s+\ln\frac{1+\beta e^{-y_s}}{1+\beta}.
\label{log}
\end{equation}
The last logarithm is negative for $y_s>0$, as predicted.

It remains to turn the surface slope into a charge. Integrating $\rho=-\varepsilon\psi''$ over the semiconductor gives
\begin{equation}
Q_s=\int_0^\infty\rho\,dx=\varepsilon\psi'(0).
\label{gauss}
\end{equation}
Hence $Q_s^2=2\varepsilon\cdot\frac{\varepsilon}{2}\psi'(0)^2$. With the integrals just found, this is equation (\ref{main}).

\textbf{Check the root.} Call the curly bracket in (\ref{main}) $G(y_s)$. It vanishes at $y_s=0$, and by (\ref{neutral}) so does its slope. Its second derivative is
\begin{equation}
G''(y_s)=p_0e^{-y_s}+n_0e^{y_s}+\frac{N_A\beta e^{-y_s}}{(1+\beta e^{-y_s})^2}>0 .
\end{equation}
Thus $G$ is positive on both sides of zero, and the square root is real. The potential decays from $\psi_s$ to zero, so $\psi'(0)$ has the sign opposite to $\psi_s$. By (\ref{gauss}), $Q_s$ is negative for positive $\psi_s$.

\textbf{Predict.} Now let $y_s$ be several units above $\ln(1+\beta)$, while the electrons are still few. Which terms of (\ref{main}) survive?

The conditions are $e^{-y_s}\ll1$, $\beta e^{-y_s}\ll1$ and $n_0e^{y_s}\ll N_A$. The hole term tends to $-p_0$, the electron term drops out, and the logarithm tends to $-\ln(1+\beta)$. The depletion charge obeys
\begin{equation}
Q_s^2\simeq2\varepsilon kT\left\{N_A\left[y_s-\ln(1+\beta)\right]-p_0\right\}.
\label{dep}
\end{equation}

The surface electron density is $n_s=n_0e^{y_s}=(n_i^2/p_0)e^{y_s}$. Setting it equal to $N_A$ gives
\begin{equation}
\psi_s=\phi_t\ln\frac{N_Ap_0}{n_i^2}\qquad(n_s=N_A).
\label{inv}
\end{equation}
The argument contains $N_Ap_0$ and not $N_A^2$: the target density is $N_A$, but the starting density $n_0$ is fixed by the holes that are present in the bulk.

\subsection*{Route 2: peel a layer off a thermodynamic potential}

This route starts from partition sums. It uses neither the integral of the charge density over potential nor the multiplication of Poisson's equation by $\psi'$.

\textbf{Step 1: carriers and sites at a given potential.} Count from the state with a full valence band, an empty conduction band and neutral acceptors. Let $-P(\psi)$ be the grand potential per unit volume of carriers and acceptors at local potential $\psi$, including their energy in that potential. A dilute ideal gas contributes $kT$ times its density to $P$.

\textbf{Predict.} What does one acceptor site contribute?

A site is a two-state system. The neutral state has weight $g_A$. The ionised state has weight $\exp[(E_F-E_A+q\psi)/kT]=g_Ae^{y}/\beta$. The site contributes $kT$ times the logarithm of the sum of the weights. Dropping the constant $N_AkT\ln g_A$,
\begin{equation}
P(\psi)=kT\left[p_0e^{-y}+n_0e^{y}+N_A\ln\!\left(1+\frac{e^{y}}{\beta}\right)\right].
\label{pressure}
\end{equation}

\textbf{Step 2: the whole layer.} The relation between $Q_s$ and $\psi_s$ concerns the semiconductor alone. Replace the insulator and gate by a thin, insulated electrode at $x=0$, held at $\psi_s$. It carries the charge $-Q_s$. The part of the grand potential density of carriers and sites that excludes their energy in the potential is $-P-\rho\psi$. Adding the field energy, subtracting the work $-Q_s\psi_s$ delivered by the voltage source, and removing the bulk value, one obtains per unit area
\begin{equation}
\Gamma=\int_0^\infty\left[\frac{\varepsilon}{2}\psi'^2-P(\psi)+P(0)-\rho\psi\right]dx+Q_s\psi_s .
\label{gamma}
\end{equation}

Gauss's law states $\rho=-\varepsilon\psi''$ and $Q_s=\varepsilon\psi'(0)$. An integration by parts gives
\begin{equation}
\int_0^\infty\rho\psi\,dx=Q_s\psi_s+\varepsilon\int_0^\infty\psi'^2\,dx .
\end{equation}
The terms in $Q_s\psi_s$ cancel, and
\begin{equation}
\Gamma(\psi_s)=-\int_0^\infty\left[\frac{\varepsilon}{2}\psi'^2+P(\psi)-P(0)\right]dx .
\label{local}
\end{equation}

\textbf{Step 3: the charge as a derivative.} At fixed $\psi_s$, equilibrium minimises the grand potential (\ref{gamma}) over all distributions of carriers and ionised sites, each taken with the field that it produces.

\textbf{Predict.} Raise $\psi_s$ by $d\psi_s$. The distribution responds, but how much does that response change $\Gamma$ to first order?

It changes nothing to first order, because $\Gamma$ is at a minimum. What remains is the explicit dependence through the source term $Q_s\psi_s$:
\begin{equation}
\frac{d\Gamma}{d\psi_s}=Q_s .
\label{lippmann}
\end{equation}

A simple case confirms the sign. For $P(\psi)-P(0)=\varepsilon\kappa^2\psi^2/2$ the profile is $\psi=\psi_se^{-\kappa x}$. Equation (\ref{local}) gives $\Gamma=-\varepsilon\kappa\psi_s^2/2$, whose derivative is $-\varepsilon\kappa\psi_s=\varepsilon\psi'(0)$, as it should be.

\textbf{Step 4: peel.} Cut off a layer of small thickness $\delta$ at the surface.

\textbf{Predict.} What distinguishes the remaining semiconductor from the original one?

The material is uniform and still extends to the neutral bulk. The remainder is the same problem with surface potential $\psi_s+\psi'(0)\delta$. Its grand potential is the same function $\Gamma$, evaluated at that new argument. By (\ref{local}), to first order in $\delta$,
\begin{equation}
\Gamma(\psi_s)=\Gamma\bigl(\psi_s+\psi'(0)\delta\bigr)-\left[\frac{\varepsilon}{2}\psi'(0)^2+P(\psi_s)-P(0)\right]\delta .
\end{equation}
Expand the first term on the right and use (\ref{lippmann}):
\begin{equation}
Q_s\psi'(0)=\frac{\varepsilon}{2}\psi'(0)^2+P(\psi_s)-P(0).
\end{equation}
Since $\psi'(0)=Q_s/\varepsilon$, the left side is $Q_s^2/\varepsilon$ and the field term is half of that. Therefore
\begin{equation}
Q_s^2=2\varepsilon\left[P(\psi_s)-P(0)\right].
\label{peel}
\end{equation}

\textbf{Step 5: insert the partition sums.} The acceptor part of the difference is
\begin{equation}
N_AkT\ln\frac{1+e^{y_s}/\beta}{1+1/\beta}=N_AkT\ln\frac{\beta+e^{y_s}}{\beta+1},
\end{equation}
which is the logarithm of (\ref{log}). The carrier parts are $kTp_0(e^{-y_s}-1)$ and $kTn_0(e^{y_s}-1)$. Equation (\ref{main}) follows again.

\textbf{Predict.} Read the depletion limit from the site sum: which of its two weights dominates at the surface?

The ionised weight dominates when $e^{y_s}\gg\beta$. The logarithm of the ratio is then $y_s-\ln(1+\beta)$. The hole contribution falls from $kTp_0$ in the bulk to nearly zero, which supplies $-p_0$. With the electron contribution still small against $N_AkT$, equation (\ref{dep}) results. The electron gas contributes $kTN_A$ to $P$ at the surface when $n_0e^{y_s}=N_A$, and with $n_0=n_i^2/p_0$ that is (\ref{inv}).

\subsection*{What each route assumes}

Both routes take a one-dimensional equilibrium, a neutral bulk, uniform $N_A$ and $\varepsilon$, independent acceptors with one level that follows the bands, and Boltzmann statistics for the carriers. Both use Gauss's law.

\begin{itemize}
\item Route 1 further takes the occupation law (\ref{ionised}) and a charge density that depends on position through the local potential alone. The latter makes the right side of (\ref{first}) an integral over $\psi$. No minimum principle enters.
\item Route 2 further takes the minimum principle at fixed temperature, Fermi level and electrode potential, and a grand potential that is a sum of local contributions. Uniformity enters in Step 4, where the remainder must have the same function $\Gamma$. The occupation law is not needed as a separate premise.
\end{itemize}

\subsection*{Worked model: GaN doped with Mg}

Take $N_A=$ 10¹⁹ cm$^{-3}$ at 300 K, with the field along the $c$ axis. Compiled values are a static dielectric constant of 10.4 (Ioffe Institute) and a gap $E_g$ of 3.44 eV (Wing 2021). The remaining parameters are assumed: an acceptor level 0.2 eV above the valence band edge $E_V$, $g_A=$ 4, and effective densities of states $N_V=$ 2 × 10¹⁹ cm$^{-3}$ and $N_C=$ 2 × 10¹⁸ cm$^{-3}$. The results below belong to this model.

\textbf{Bulk.} With $p_0=N_V\exp[(E_V-E_F)/kT]$, definition (\ref{beta}) becomes
\begin{equation}
\beta=\frac{p_0}{p_1},\qquad p_1=\frac{N_V}{g_A}\exp\!\left(-\frac{E_A-E_V}{kT}\right).
\end{equation}
Dropping $n_0$ from (\ref{neutral}) leaves $p_0^2+p_1p_0-p_1N_A=0$, with the positive root
\begin{equation}
p_0=\frac{p_1}{2}\left(\sqrt{1+\frac{4N_A}{p_1}}-1\right).
\end{equation}
This gives $p_0=$ 1.47 × 10¹⁷ cm$^{-3}$ and $\beta=$ 67.2. In the bulk, 1.47 per cent of the acceptors are ionised. Half are ionised where the local potential is $\phi_t\ln\beta=$ 0.109 V.

\textbf{Depletion.} At $\psi_s=$ 1 V, equation (\ref{dep}) gives $|Q_s|=$ 0.0162 C/m$^2$.

\textbf{Predict.} To reach a given depletion charge, does this model need more or less band bending than one with every acceptor ionised from the start?

For complete ionisation put $\beta=0$ and $p_0=N_A$ in (\ref{dep}), which leaves $N_A(y_s-1)$ in the bracket. For incomplete ionisation use $p_0=N_A/(1+\beta)$. Equal charges then require the extra potential
\begin{equation}
\Delta\psi=\phi_t\left[\ln(1+\beta)+\frac{1}{1+\beta}-1\right].
\end{equation}
The bracket is zero at $\beta=0$ and has the derivative $\beta/(1+\beta)^2>0$, so more bending is needed. Here $\Delta\psi=$ 0.0837 V.

\textbf{Electrons at the surface.} With $n_i^2=N_CN_V\exp(-E_g/kT)$, equation (\ref{inv}) gives $\psi_s=$ 3.35 V.

\textbf{Predict.} Compare $N_A$ with $N_C$. Is the Boltzmann premise still satisfied by the electrons at this point?

It is not: $n_s=N_A$ exceeds $N_C$. The premise can be replaced for the electrons by Fermi--Dirac statistics in a parabolic band, $n=N_C F_{1/2}(\eta)$, with
\begin{equation}
F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{t-\eta}} .
\end{equation}
Here $\eta$ is the height of $E_F$ above the local conduction band edge, in units of $kT$. In the bulk the electrons are dilute, so $\eta=\ln(n_0/N_C)$ there, and bending adds $y_s$. If $\eta_s$ solves $N_CF_{1/2}(\eta_s)=N_A$, then
\begin{equation}
\psi_s=\phi_t\left[\eta_s+\ln\frac{N_Cp_0}{n_i^2}\right].
\end{equation}
The root is $\eta_s=$ 3.27, and the surface potential becomes 3.40 V. It is higher than the Boltzmann value because $F_{1/2}(\eta)<e^{\eta}$: a larger $\eta_s$ is needed for the same density. The depletion result at 1 V is unaffected, since the electron term there is far below $N_A$.